# How programming one floating-gate cell shifts its neighbour's threshold: test program

```python
"""Threshold interference between identical floating-gate memory cells.
Result under test: shift(victim)/shift(aggressor) = C_x/C_T, where C_x is the
capacitance between the two floating gates and C_T the total capacitance of one
floating gate (C_x included). Threshold = word-line voltage at which the cell's
own floating gate reaches a fixed potential; the victim's charge is constant.
Neighbours: b = along bit line, w = along word line, d = diagonal.
Capacitances in aF, potentials in V, charges in aC, lengths in nm."""
import os
for _name in ("OPENBLAS_NUM_THREADS", "OMP_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[_name] = "1"                 # one core: no extra threads
import numpy as np
import scipy.sparse as sp
import sympy as sy
from scipy import constants as const
from scipy.optimize import brentq

EPS_OX, EPS_SI = 3.9, 11.7
E_AC = const.e * 1e18                       # elementary charge in aC
T_TUN, T_IPD, H_FG, HALF = 8, 12, 60, 40    # nm
V_STAR, V_PASS, SHIFT = 1.0, 6.0, 3.0       # V

# ---- two cells, symbolic read operations --------------------------------
g1, g2, T1, T2, cx, q1, q2, dq, vs, wp = sy.symbols(
    'g1 g2 T1 T2 cx q1 q2 dq vs wp')
W, U = sy.symbols('W U')


def symbolic_threshold(cell, charge, shared):
    g, T = (g1, g2), (T1, T2)
    a, b = cell, 1 - cell
    other_line = W if shared else wp
    eqs = [T[a] * vs - cx * U - g[a] * W - charge[a],
           T[b] * U - cx * vs - g[b] * other_line - charge[b]]
    return sy.solve(eqs, [W, U], dict=True)[0][W]


def symbolic_shifts(shared):
    return [sy.cancel(symbolic_threshold(c, (q1, q2 + dq), shared)
                      - symbolic_threshold(c, (q1, q2), shared))
            for c in (0, 1)]


same = {g2: g1, T2: T1}
for shared in (False, True):
    victim, aggressor = symbolic_shifts(shared)
    assert sy.cancel((victim / aggressor).subs(same) - cx / T1) == 0
    if shared:
        assert sy.cancel(victim.subs(same) + dq * cx / (g1 * (T1 + cx))) == 0
        assert sy.cancel(aggressor.subs(same)
                         + dq * T1 / (g1 * (T1 + cx))) == 0
    else:
        assert sy.cancel(victim / aggressor - cx * g2 / (g1 * T2)) == 0


# ---- capacitances from Laplace's equation in three dimensions ------------
PLANES = [
    [0, 12, 20, 28, 40, 52, 60, 68, 80, 92, 100, 108, 120],
    [0, 12, 20, 26, 32, 40, 48, 54, 60, 68, 80, 92, 100, 106, 112, 120],
    [-60, -40, -20, -8, 0, 8, 16, 24, 32, 44, 56, 62, 68, 74, 80, 88,
     100, 120]]


def conjugate_gradient(A, rhs, tol=1e-9):
    inv_diag = 1 / A.diagonal()
    x = np.zeros_like(rhs)
    r = rhs.copy()
    z = inv_diag * r
    p = z.copy()
    rz = r @ z
    goal = tol * np.sqrt(rhs @ rhs)
    for _ in range(2000):
        Ap = A @ p
        alpha = rz / (p @ Ap)
        x += alpha * p
        r -= alpha * Ap
        if np.sqrt(r @ r) < goal:
            return x
        z = inv_diag * r
        rz_new = r @ z
        p = z + (rz_new / rz) * p
        rz = rz_new
    raise RuntimeError("field solver did not converge")


def capacitances(split):
    """One floating gate at 1 V, all other conductors at 0 V.
    Mirror planes reduce a periodic 3 x 3 block of cells to one quarter.
    Every interval between the listed planes is cut into split parts."""
    axes = []
    for planes in PLANES:
        pieces = [np.linspace(a, b, split, endpoint=False)
                  for a, b in zip(planes[:-1], planes[1:])]
        axes.append(np.concatenate(pieces + [[float(planes[-1])]]))
    X, Y, Z = np.meshgrid(*axes, indexing='ij')
    row = [X <= 20, (X >= 60) & (X <= 100)]
    col = [Y <= 20, (Y >= 60) & (Y <= 100)]
    silicon = (Z == -60) | ((Z <= 0) & (col[0] | col[1]))
    height = (Z >= T_TUN) & (Z <= T_TUN + H_FG)
    gate = {(i, j): row[i] & col[j] & height for i in (0, 1) for j in (0, 1)}
    dip = (Z >= 32) & (((Y >= 32) & (Y <= 48)) | (Y >= 112))
    control = (Z >= T_TUN + H_FG + T_IPD) | dip
    line = [row[0] & control, row[1] & control]
    fixed = silicon | line[0] | line[1]
    for m in gate.values():
        fixed = fixed | m
    # width of the box around each node, halved at mirror planes
    widths = []
    for a in axes:
        d = np.diff(a)
        widths.append(0.5 * (np.append(d, 0) + np.append(0, d)))
    index = np.arange(X.size).reshape(X.shape)
    I, J, C = [], [], []
    for axis in range(3):
        f = list(widths)
        f[axis] = 1 / np.diff(axes[axis])       # face area / distance
        lo = [slice(None)] * 3
        hi = [slice(None)] * 3
        lo[axis], hi[axis] = slice(None, -1), slice(1, None)
        I.append(index[tuple(lo)].ravel())
        J.append(index[tuple(hi)].ravel())
        C.append((f[0][:, None, None] * f[1][None, :, None]
                  * f[2][None, None, :]).ravel())
    I, J, C = map(np.concatenate, (I, J, C))
    n = X.size
    adj = sp.coo_matrix((C, (I, J)), shape=(n, n)).tocsr()
    adj = adj + adj.T
    lap = (sp.diags(np.asarray(adj.sum(axis=1)).ravel()) - adj).tocsr()
    phi = gate[0, 0].ravel().astype(float)
    free = np.flatnonzero(~fixed.ravel())
    sub = lap[free]
    phi[free] = conjugate_gradient(sub[:, free].tocsr(), -(sub @ phi))
    unit = const.epsilon_0 * EPS_OX * 1e-9 * 1e18          # aF per nm
    q = unit * (lap @ phi).reshape(X.shape)
    under = silicon & (Z > -60)
    return dict(
        T=4 * q[gate[0, 0]].sum(), b=-2 * q[gate[1, 0]].sum(),
        w=-2 * q[gate[0, 1]].sum(), d=-q[gate[1, 1]].sum(),
        line=-4 * q[line[0]].sum(), line_next=-2 * q[line[1]].sum(),
        si=-4 * q[silicon].sum(),
        ch_own=-4 * q[under & row[0] & col[0]].sum(),
        ch_b=-2 * q[under & row[1] & col[0]].sum(),
        ch_w=-2 * q[under & row[0] & col[1]].sum())


coarse, cap = capacitances(2), capacitances(3)
parts = (2 * cap['b'] + 2 * cap['w'] + 4 * cap['d'] + cap['line']
         + 2 * cap['line_next'] + cap['si'])
assert abs(parts / cap['T'] - 1) < 1e-5      # field lines all accounted for
x = {k: cap[k] / cap['T'] for k in 'bwd'}
x_coarse = {k: coarse[k] / coarse['T'] for k in 'bwd'}
# first-order convergence, steps 3:2 -> error of finer mesh = 2 x difference
mesh_error = {k: 2 * abs(x_coarse[k] / x[k] - 1) for k in 'bwd'}
assert mesh_error['b'] < 0.10

# ---- array of 7 x 7 cells, thresholds found by the read operation --------
N = 7
STEP = {'b': (1, 0), 'w': (0, 1), 'd': (1, 1)}


def cell_id(i, j):
    return (i % N) * N + j % N


def array_matrices(scale):
    """Floating-gate Maxwell matrix and coupling to word lines; scale
    multiplies the inter-gate capacitances at constant total."""
    K = np.eye(N * N) * cap['T']
    B = np.zeros((N * N, N))
    for i in range(N):
        for j in range(N):
            a = cell_id(i, j)
            for di in (-1, 0, 1):
                B[a, (i + di) % N] = cap['line' if di == 0 else 'line_next']
                for dj in (-1, 0, 1):
                    if di or dj:
                        kind = 'd' if di and dj else ('b' if di else 'w')
                        K[a, cell_id(i + di, j + dj)] = -scale * cap[kind]
    return K, B


def array_threshold(K, B, charge, i, j):
    """Unknowns: all gate potentials and the voltage of the line being read."""
    n = N * N
    lines = np.full(N, V_PASS)
    lines[i] = 0.0
    A = np.zeros((n + 1, n + 1))
    A[:n, :n] = K
    A[:n, n] = -B[:, i]
    A[n, cell_id(i, j)] = 1
    return np.linalg.solve(A, np.append(charge + B @ lines, V_STAR))[n]


def array_ratios(scale):
    K, B = array_matrices(scale)
    before = np.zeros(N * N)
    centre = cell_id(3, 3)
    trial = before.copy()
    trial[centre] = -1.0
    slope = (array_threshold(K, B, trial, 3, 3)
             - array_threshold(K, B, before, 3, 3))
    after = before.copy()
    after[centre] = -SHIFT / slope

    def moved(i, j):
        return (array_threshold(K, B, after, i, j)
                - array_threshold(K, B, before, i, j))
    own = moved(3, 3)
    ratios = {k: moved(3 + s[0], 3 + s[1]) / own for k, s in STEP.items()}
    return ratios, after[centre], np.linalg.inv(K), B


ratio, charge, G, B = array_ratios(1.0)
c0 = cell_id(3, 3)
for k, s in STEP.items():
    transfer = G[cell_id(3 + s[0], 3 + s[1]), c0] / G[c0, c0]
    assert abs(ratio[k] / transfer - 1) < 1e-8
assert abs(ratio['b'] / x['b'] - 1) < 0.05


def second_order(s):
    b, w, d = (s * x[k] for k in 'bwd')
    return {'b': b + 4 * w * d, 'w': w + 4 * b * d, 'd': d + 2 * b * w}


big, small = array_ratios(0.04)[0], array_ratios(0.02)[0]
for k in 'bwd':      # remainder must fall as the cube of the coupling
    fall = ((big[k] - second_order(0.04)[k])
            / (small[k] - second_order(0.02)[k]))
    assert 7.4 < fall < 8.6, (k, fall)
control_coupling = G[c0] @ B[:, 3]
electrons = -charge / E_AC

# ---- two cells with a channel that switches on ---------------------------
kT = const.k * 300
N_A, N_I, N_POLY = 5e23, 1e16, 1e26          # m^-3
eps_si = EPS_SI * const.epsilon_0
depletion = np.sqrt(4 * eps_si * kT * np.log(N_A / N_I) / (const.e**2 * N_A))
c_ox = EPS_OX / (T_TUN * 1e-9)
c_dep = EPS_SI / depletion
off_fraction = c_dep / (c_dep + c_ox)        # channel capacitance off / on
rest = cap['T'] - cap['b'] - cap['line'] - cap['si']
ONSET = 0.05                                 # V, width of channel turn-on


def channel_charge(v):
    on = ONSET * np.logaddexp(0, (v - V_STAR) / ONSET)
    return cap['si'] * (off_fraction * v + (1 - off_fraction) * on)


def channel_capacitance(v):
    on = 0.5 * (1 + np.tanh((v - V_STAR) / (2 * ONSET)))
    return cap['si'] * (off_fraction + (1 - off_fraction) * on)


def pair_potentials(lines, charges):
    """Newton iteration for the charge balance of both floating gates."""
    v = np.array([5.0, 5.0])
    for _ in range(100):
        f = (cap['line'] * (v - lines) + cap['b'] * (v - v[::-1])
             + rest * v + channel_charge(v) - charges)
        if np.max(np.abs(f)) < 1e-11 * cap['T']:
            return v
        d = cap['line'] + cap['b'] + rest + channel_capacitance(v)
        v = v - ((f * d[::-1] + cap['b'] * f[::-1])
                 / (d[0] * d[1] - cap['b']**2))
    raise RuntimeError("charge balance did not converge")


def pair_threshold(cell, charges, other_bias):
    def miss(w):
        lines = np.array([other_bias, other_bias])
        lines[cell] = w
        return pair_potentials(lines, charges)[cell] - V_STAR
    return brentq(miss, -10, 20, xtol=1e-10)


def pair_ratio(other_bias):
    added = -SHIFT * cap['line']
    shifts = [pair_threshold(c, np.array([0.0, added]), other_bias)
              - pair_threshold(c, np.array([0.0, 0.0]), other_bias)
              for c in (0, 1)]
    assert abs(shifts[1] - SHIFT) < 1e-6     # own shift = -charge/C_line
    return shifts[0] / shifts[1]


ratio_on, ratio_off = pair_ratio(V_PASS), pair_ratio(0.0)
total_off = cap['T'] - (1 - off_fraction) * cap['si']
assert abs(ratio_on / x['b'] - 1) < 1e-4
assert abs(ratio_off / (cap['b'] / total_off) - 1) < 1e-4


# ---- size of neglected effects -------------------------------------------
def tunnelled_electrons(volts, years=10, barrier_eV=3.1, mass=0.42):
    """Ideal oxide barrier, semiclassical, temperature omitted.
    The exponent holds for triangular and trapezoidal barriers, the prefactor
    only for triangular ones: for a trapezoid the current is too low."""
    field = volts / (T_TUN * 1e-9)
    phi = barrier_eV * const.e
    end = max(barrier_eV - volts, 0) * const.e
    m = mass * const.m_e
    expo = (4 * np.sqrt(2 * m) / (3 * const.hbar * const.e * field)
            * (phi**1.5 - end**1.5))
    current = (const.e**3 * field**2 / (16 * np.pi**2 * const.hbar * phi)
               / mass * np.exp(-expo))
    return current * (HALF * 1e-9)**2 * years * const.year / const.e


v_store = abs(G[c0, c0] * charge)
v_read = control_coupling * V_PASS
screen = np.sqrt(eps_si * kT / (const.e**2 * N_POLY)) * 1e9 * EPS_OX / EPS_SI
plate = const.epsilon_0 * EPS_OX * HALF * H_FG / HALF * 1e9
later = ratio['b'] + 2 * ratio['w'] + 2 * ratio['d']
hartree_V = const.physical_constants['Hartree energy in eV'][0]

print(f"half-pitch {HALF} nm, gate height {H_FG} nm")
print(f"tunnel oxide {T_TUN} nm, interpoly dielectric {T_IPD} nm")
print(f"relative permittivity of oxide: {EPS_OX}")
print(f"read potential V*: {V_STAR} V, pass voltage: {V_PASS} V")
print(f"total capacitance C_T: {cap['T']:.2f} aF")
print(f"to own word line: {cap['line']:.2f} aF")
print(f"to each adjacent word line: {cap['line_next']:.3f} aF")
print(f"to silicon: {cap['si']:.2f} aF")
print(f"C_x along bit line: {cap['b']:.3f} aF")
print(f"C_x along bit line, parallel plates: {plate:.3f} aF")
print(f"C_x along word line: {cap['w']:.3f} aF")
print(f"C_x diagonal: {cap['d']:.4f} aF")
for k, name in (('b', 'bit line'), ('w', 'word line'), ('d', 'diagonal')):
    print(f"{name}: C_x/C_T = {x[k]:.5f}, "
          f"estimated mesh error {100*mesh_error[k]:.1f} %")
    print(f"{name}: second-order formula {second_order(1)[k]:.5f}")
    print(f"{name}: ratio from array read {ratio[k]:.5f}")
print(f"control coupling g in array: {control_coupling:.3f}")
print(f"programmed shift: {SHIFT} V, electrons added: {electrons:.0f}")
print(f"bit-line neighbour, C_x/C_T law: {1e3*SHIFT*x['b']:.1f} mV")
print(f"  same in atomic units: {SHIFT*x['b']/hartree_V:.5f} hartree/e")
for k, name in (('b', 'bit-line'), ('w', 'word-line'), ('d', 'diagonal')):
    print(f"{name} neighbour, array read: {1e3*SHIFT*ratio[k]:.1f} mV")
print(f"five later cells (1 b, 2 w, 2 d): {1e3*SHIFT*later:.1f} mV")
print(f"channel capacitance off/on: {off_fraction:.3f}")
print(f"two-cell ratio, aggressor channel on: {ratio_on:.5f}")
print(f"two-cell ratio, aggressor channel off, upper estimate without accumulation: {ratio_off:.5f}")
for k, name in (('b', 'bit line'), ('w', 'word line')):
    direct = cap['ch_' + k] / cap['ch_own']
    print(f"direct gate-to-channel / gate-to-gate, {name}: "
          f"{direct / x[k]:.3f}")
print(f"threshold step per electron: {1e3*SHIFT/electrons:.2f} mV")
print(f"stored-state gate potential: {-v_store:.2f} V")
print(f"tunnel-oxide field, stored: {v_store/T_TUN*10:.2f} MV/cm")
print(f"tunnel-oxide field, uncharged cell at pass, other lines grounded: "
      f"{v_read/T_TUN*10:.2f} MV/cm")
print(f"electrons lost in 10 years, stored (too low by more than a factor of ten): "
      f"{tunnelled_electrons(v_store):.1e}")
print(f"electrons gained in 10 years at pass, other lines grounded, zero temperature: "
      f"{tunnelled_electrons(v_read):.1e}")
print(f"polysilicon screening per surface, nondegenerate formula (too low), oxide equivalent: {screen:.2f} nm")
print("tests ok")
```

Printed output:

```
half-pitch 40 nm, gate height 60 nm
tunnel oxide 8 nm, interpoly dielectric 12 nm
relative permittivity of oxide: 3.9
read potential V*: 1.0 V, pass voltage: 6.0 V
total capacitance C_T: 40.82 aF
to own word line: 21.17 aF
to each adjacent word line: 0.890 aF
to silicon: 13.69 aF
C_x along bit line: 1.478 aF
C_x along bit line, parallel plates: 2.072 aF
C_x along word line: 0.445 aF
C_x diagonal: 0.0838 aF
bit line: C_x/C_T = 0.03621, estimated mesh error 0.9 %
bit line: second-order formula 0.03630
bit line: ratio from array read 0.03637
word line: C_x/C_T = 0.01089, estimated mesh error 3.2 %
word line: second-order formula 0.01119
word line: ratio from array read 0.01125
diagonal: C_x/C_T = 0.00205, estimated mesh error 6.0 %
diagonal: second-order formula 0.00284
diagonal: ratio from array read 0.00287
control coupling g in array: 0.534
programmed shift: 3.0 V, electrons added: 407
bit-line neighbour, C_x/C_T law: 108.6 mV
  same in atomic units: 0.00399 hartree/e
bit-line neighbour, array read: 109.1 mV
word-line neighbour, array read: 33.8 mV
diagonal neighbour, array read: 8.6 mV
five later cells (1 b, 2 w, 2 d): 193.8 mV
channel capacitance off/on: 0.330
two-cell ratio, aggressor channel on: 0.03621
two-cell ratio, aggressor channel off, upper estimate without accumulation: 0.04670
direct gate-to-channel / gate-to-gate, bit line: 0.138
direct gate-to-channel / gate-to-gate, word line: 1.982
threshold step per electron: 7.37 mV
stored-state gate potential: -1.60 V
tunnel-oxide field, stored: 2.00 MV/cm
tunnel-oxide field, uncharged cell at pass, other lines grounded: 4.00 MV/cm
electrons lost in 10 years, stored (too low by more than a factor of ten): 2.4e-12
electrons gained in 10 years at pass, other lines grounded, zero temperature: 3.7e-03
polysilicon screening per surface, nondegenerate formula (too low), oxide equivalent: 0.14 nm
tests ok
```
